# Electron Repulsion, Hund's Rules and the Terms of $d^2$: test program

```python
"""d^2 term energies and the failure of Hund's rules as a full ordering.
Tested: c^k table (quadrature), diagonal sums (exact algebra), Racah formulas
(45x45 matrix; PySCF Coulomb integrals of a Gaussian d shell), crossings C=5B
and C=3B/2, Slater-orbital F^k (double quadrature), Weyl bound for spin-orbit."""
import numpy as np, sympy as sp
from math import factorial, pi, sqrt, exp
from itertools import combinations
from scipy.special import lpmv
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq
from scipy import constants as K
from pyscf import gto

TERMS = {'3F': (3, 1), '1D': (2, 0), '3P': (1, 1), '1G': (4, 0), '1S': (0, 0)}
def racah(F0, F2, F4):
    return F0 - F4/9, F2/49 - 5*F4/441, 35*F4/441
def formula(A, B, C):
    return {'3F': A-8*B, '1D': A-3*B+2*C, '3P': A+7*B, '1G': A+4*B+2*C, '1S': A+14*B+7*C}
def order(E):
    return ' '.join(sorted(E, key=E.get))

# 1. c^k from the definition (Gauss-Legendre is exact: integrands are polynomials)
x, w = np.polynomial.legendre.leggauss(12)
def theta(l, m):
    a = abs(m)
    t = sqrt((2*l+1)/(4*pi)*factorial(l-a)/factorial(l+a))*lpmv(a, l, x)
    return t*(-1)**a if m < 0 else t
def ck(k, m, n):
    if abs(m-n) > k:
        return 0.0
    return sqrt(4*pi/(2*k+1))*2*pi*float(np.sum(w*theta(2, m)*theta(k, m-n)*theta(2, n)))
diag2, diag4 = {2: -2, 1: 1, 0: 2}, {2: 1, 1: -4, 0: 6}
exch = {(2, 1): (6, 5), (2, 0): (4, 15), (1, 0): (1, 30),
        (2, -1): (0, 35), (1, -1): (6, 40), (2, -2): (0, 70)}
for m in range(-2, 3):
    assert abs(7*ck(2, m, m)-diag2[abs(m)]) < 1e-12 and abs(21*ck(4, m, m)-diag4[abs(m)]) < 1e-12
for (m, n), (p, q) in exch.items():
    assert abs(49*ck(2, m, n)**2-p) < 1e-11 and abs(441*ck(4, m, n)**2-q) < 1e-11
print("|m|: 7c2(m,m) =", diag2, " 21c4(m,m) =", diag4)
print("(m,m'): (49c2^2, 441c4^2) =", exch)

# 2. diagonal sums in exact algebra
f0, f2, f4 = sp.symbols('F0 F_2 F_4')
def det(m, n, parallel):
    e = f0 + diag2[abs(m)]*diag2[abs(n)]*f2 + diag4[abs(m)]*diag4[abs(n)]*f4
    return e - exch[(m, n)][0]*f2 - exch[(m, n)][1]*f4 if parallel else e
D = {'1G': det(2, 2, 0), '3F': det(2, 1, 1)}
tr11 = det(2, -1, 1) + det(1, 0, 1)
tr20 = sum(det(m, 2-m, 0) for m in (0, 1, 2))
tr00 = sum(det(m, -m, 0) for m in range(-2, 3))
D['3P'] = tr11 - D['3F']
D['1D'] = tr20 - D['1G'] - D['3F']
D['1S'] = tr00 - D['1G'] - D['3F'] - D['1D'] - D['3P']
print("traces (ML,MS): (1,1):", tr11, "| (2,0):", tr20, "| (0,0):", tr00)
for t, e in formula(f0-49*f4, f2-5*f4, 35*f4).items():
    assert sp.expand(e - D[t]) == 0
    print(f"E({t}) =", sp.expand(D[t]))

# 3. full matrix on the 45 determinants
ms = [2, 1, 0, -1, -2]
def jmats(j):
    mm = np.arange(j, -j-1, -1)
    jp = np.diag(np.sqrt(j*(j+1)-mm[1:]*(mm[1:]+1)), 1)
    return [(jp+jp.T)/2, (jp-jp.T)/2j, np.diag(mm).astype(complex)]
l1 = [np.kron(a, np.eye(2)) for a in jmats(2)]
s1 = [np.kron(np.eye(5), a) for a in jmats(0.5)]
P = np.zeros((100, 45))
for c, (p, q) in enumerate(combinations(range(10), 2)):
    P[10*p+q, c], P[10*q+p, c] = 1/sqrt(2), -1/sqrt(2)
two = lambda o: P.T @ (np.kron(o, np.eye(10)) + np.kron(np.eye(10), o)) @ P
L2 = sum(two(a) @ two(a) for a in l1).real
S2 = sum(two(a) @ two(a) for a in s1).real
V = {}
for k in (0, 2, 4):
    g = np.zeros((5,)*4)
    for a, b, c, d in np.ndindex(5, 5, 5, 5):
        if ms[a]+ms[b] == ms[c]+ms[d]:
            g[a, b, c, d] = ck(k, ms[a], ms[c])*ck(k, ms[d], ms[b])
    V[k] = P.T @ np.einsum('abcd,ik,jl->aibjckdl', g, np.eye(2), np.eye(2)).reshape(100, 100) @ P
    assert np.abs(V[k]@L2-L2@V[k]).max() < 1e-11 and np.abs(V[k]@S2-S2@V[k]).max() < 1e-11
lab, U = np.linalg.eigh(L2 + 50*S2)
block = {t: U[:, abs(lab-L*(L+1)-50*S*(S+1)) < 1e-8] for t, (L, S) in TERMS.items()}
assert all(block[t].shape[1] == (2*L+1)*(2*S+1) for t, (L, S) in TERMS.items())
assert sum(b.shape[1] for b in block.values()) == 45   # no other terms exist
print("degeneracies:", {t: b.shape[1] for t, b in block.items()})
def matrix_terms(F0, F2, F4):
    H, out = F0*V[0] + F2*V[2] + F4*V[4], {}
    for t, b in block.items():
        ev = np.linalg.eigvalsh(b.T @ H @ b)
        assert np.ptp(ev) < 1e-11*(abs(F0)+abs(F2)+abs(F4))
        out[t] = ev.mean()
    return out
for t, (L, S) in TERMS.items():
    X = L*(L+1) - 12
    assert abs(49*matrix_terms(0, 1, 0)[t] - (X*(X+1)/6 - 8)) < 1e-10
for rho in np.linspace(0.005, 0.995, 100):
    M, Fm = matrix_terms(2.0, 1, rho), formula(*racah(2.0, 1, rho))
    assert all(abs(M[t]-Fm[t]) < 1e-12 for t in M)
    assert order(M) == ('3F 1D 1G 3P 1S' if rho < 27/85 else
                        '3F 1D 3P 1G 1S' if rho < 3/4 else '3F 3P 1D 1G 1S')
for a, b, r0, cb in (('1D', '3P', 3/4, 5), ('1G', '3P', 27/85, 1.5)):
    r = brentq(lambda y: matrix_terms(0, 1, y)[a]-matrix_terms(0, 1, y)[b], 0.01, 0.99, xtol=1e-14)
    _, B, C = racah(0, 1, r)
    assert abs(r-r0) < 1e-10 and abs(C/B-cb) < 1e-8
    print(f"crossing {a}={b}: F4/F2 = {r:.6f}, C/B = {C/B:.6f}")
print(f"thin shell F4/F2 -> 1: C/B -> {racah(0,1,1)[2]/racah(0,1,1)[1]:.4f}")

# 4. radial integrals from the definition (length unit a0, energy e^2/a0)
def slater_F(dens, rmax):
    n = quad(dens, 0, rmax, epsabs=1e-14, epsrel=1e-12)[0]
    return [2*dblquad(lambda r2, r1: dens(r1)*dens(r2)*r2**k/r1**(k+1), 1e-9, rmax, 0,
                      lambda r1: r1, epsabs=1e-12, epsrel=1e-10)[0]/n**2 for k in (0, 2, 4)]
closed = [793/3072, 2093/15360, 91/1024]
assert np.allclose(slater_F(lambda r: r**6*exp(-2*r), 35.0), closed, rtol=1e-8, atol=0)
print("Slater 3d: F0,F2,F4 / (zeta e^2) = %.6f %.6f %.6f" % tuple(closed))
print(f"Slater 3d: F4/F2 = 15/23 = {closed[2]/closed[1]:.6f}, C/B = 175/44 = {175/44:.6f}")
assert abs(racah(*closed)[2]/racah(*closed)[1] - 175/44) < 1e-12

# 5. Gaussian d shell r^2 exp(-r^2/a0^2): PySCF integrals, no multipole expansion
mol = gto.M(atom='Ti 0 0 0', charge=20, spin=0, basis={'Ti': [[2, [1.0, 1.0]]]}, verbose=0)
assert np.allclose(mol.intor('int1e_ovlp'), np.eye(5), atol=1e-10)
H = mol.intor('int2e').transpose(0, 2, 1, 3).reshape(25, 25)
swap = np.einsum('ad,bc->abcd', np.eye(5), np.eye(5)).reshape(25, 25)
par, W = np.linalg.eigh(swap)
FG = slater_F(lambda r: r**6*exp(-2*r*r), 7.0)
EG = formula(*racah(*FG))
for S, b in ((0, W[:, par > 0]), (1, W[:, par < 0])):
    want = sorted(EG[t] for t, (L, s) in TERMS.items() if s == S for _ in range(2*L+1))
    assert np.allclose(np.linalg.eigvalsh(b.T @ H @ b), want, rtol=0, atol=1e-8)
print(f"Gaussian d: F4/F2 = {FG[2]/FG[1]:.5f}, C/B = {racah(*FG)[2]/racah(*FG)[1]:.5f}, order {order(EG)}")

# 6. worked example in Gaussian units
e, hbar, me = K.e*K.c*10, K.hbar*1e7, K.m_e*1e3
a0, hc, eV = hbar**2/(me*e**2), K.h*1e7*K.c*100, K.e*1e7
assert abs(a0/(K.physical_constants['Bohr radius'][0]*100) - 1) < 1e-8
print(f"e = {e:.6e} statC, a0 = {a0:.6e} cm, e^2/a0 = {e*e/a0:.6e} erg, hc = {hc:.6e} erg cm")
zeta = 1.8/a0
print(f"(a) chosen zeta = 1.8/a0 = {zeta:.5e} 1/cm, zeta e^2 = {zeta*e*e:.5e} erg = {zeta*e*e/hc:.1f} cm^-1")
F = [c*zeta*e*e/hc for c in closed]
for k, f in zip((0, 2, 4), F):
    print(f"(a) F^{k} = {f*hc:.5e} erg = {f:.1f} cm^-1")
A, B, C = racah(*F)
print(f"(a) F_2 = {F[1]/49:.2f}, F_4 = {F[2]/441:.2f}, A = {A:.1f}, B = {B:.1f}, C = {C:.1f} cm^-1")
def report(tag, F):
    M, Fm = matrix_terms(*F), formula(*racah(*F))
    assert order(M) == '3F 1D 3P 1G 1S'
    for t in M:
        assert abs(M[t]-Fm[t]) < 1e-7
        d = Fm[t]-Fm['3F']
        print(f"{tag} {t} above 3F: {d:.1f} cm^-1 = {d*hc/eV:.4f} eV")
    print(f"{tag} 3P-1D = {Fm['3P']-Fm['1D']:.1f}, 1G-1D = {Fm['1G']-Fm['1D']:.1f}, 1G-3P = {Fm['1G']-Fm['3P']:.1f} cm^-1")
report("(a)", F)
B, C, xi = 700.0, 2600.0, 120.0
F = [0.0, 49*(B + C/7), 441*C/35]
print(f"(b) chosen B = {B:.0f}, C = {C:.0f}, xi = {xi:.0f} cm^-1, C/B = {C/B:.4f}")
print(f"(b) F^2 = {F[1]:.0f}, F^4 = {F[2]:.0f} cm^-1, F4/F2 = {F[2]/F[1]:.4f}")
report("(b)", F)

# 7. spin-orbit and the Weyl bound
SO = two(sum(a @ b for a, b in zip(l1, s1))).real
so = np.linalg.eigvalsh(SO)
assert abs(so[0]+3) < 1e-10 and abs(so[-1]-2) < 1e-10
H0 = F[1]*V[2] + F[2]*V[4]
e0, (e1, v1) = np.linalg.eigvalsh(H0), np.linalg.eigh(H0 + xi*SO)
assert (e1-e0).min() >= -3*xi-1e-8 and (e1-e0).max() <= 2*xi+1e-8
print(f"(b) Weyl: shifts lie in [{-3*xi:.0f}, {2*xi:.0f}] cm^-1, 5 xi = {5*xi:.0f} cm^-1")
start = 0
for t in TERMS:
    n = block[t].shape[1]
    purity = (np.abs(block[t].T @ v1[:, start:start+n])**2).sum(axis=0).min()
    assert purity > 0.9
    print(f"(b) with xi, {t} levels: {e1[start]-e0[0]:.1f} to {e1[start+n-1]-e0[0]:.1f} cm^-1, min weight {purity:.4f}")
    start += n
print("rough observed sizes for Ti2+ (not computed): 1D ~8.5, 3P ~11, 1G ~14, 1S ~32, in 10^3 cm^-1")
print("ALL CHECKS PASSED")
```

Printed output:

```
|m|: 7c2(m,m) = {2: -2, 1: 1, 0: 2}  21c4(m,m) = {2: 1, 1: -4, 0: 6}
(m,m'): (49c2^2, 441c4^2) = {(2, 1): (6, 5), (2, 0): (4, 15), (1, 0): (1, 30), (2, -1): (0, 35), (1, -1): (6, 40), (2, -2): (0, 70)}
traces (ML,MS): (1,1): 2*F0 - F_2 - 93*F_4 | (2,0): 3*F0 - 7*F_2 + 28*F_4 | (0,0): 5*F0 + 14*F_2 + 70*F_4
E(3F) = F0 - 8*F_2 - 9*F_4
E(1D) = F0 - 3*F_2 + 36*F_4
E(3P) = F0 + 7*F_2 - 84*F_4
E(1G) = F0 + 4*F_2 + F_4
E(1S) = F0 + 14*F_2 + 126*F_4
degeneracies: {'3F': 21, '1D': 5, '3P': 9, '1G': 9, '1S': 1}
crossing 1D=3P: F4/F2 = 0.750000, C/B = 5.000000
crossing 1G=3P: F4/F2 = 0.317647, C/B = 1.500000
thin shell F4/F2 -> 1: C/B -> 8.7500
Slater 3d: F0,F2,F4 / (zeta e^2) = 0.258138 0.136263 0.088867
Slater 3d: F4/F2 = 15/23 = 0.652174, C/B = 175/44 = 3.977273
Gaussian d: F4/F2 = 0.69231, C/B = 4.37500, order 3F 1D 3P 1G 1S
e = 4.803205e-10 statC, a0 = 5.291772e-09 cm, e^2/a0 = 4.359745e-11 erg, hc = 1.986446e-16 erg cm
(a) chosen zeta = 1.8/a0 = 3.40151e+08 1/cm, zeta e^2 = 7.84754e-11 erg = 395054.3 cm^-1
(a) F^0 = 2.02575e-11 erg = 101978.5 cm^-1
(a) F^2 = 1.06933e-11 erg = 53831.3 cm^-1
(a) F^4 = 6.97389e-12 erg = 35107.4 cm^-1
(a) F_2 = 1098.60, F_4 = 79.61, A = 98077.7, B = 700.6, C = 2786.3 cm^-1
(a) 3F above 3F: 0.0 cm^-1 = 0.0000 eV
(a) 1D above 3F: 9075.4 cm^-1 = 1.1252 eV
(a) 3P above 3F: 10508.3 cm^-1 = 1.3029 eV
(a) 1G above 3F: 13979.3 cm^-1 = 1.7332 eV
(a) 1S above 3F: 34916.3 cm^-1 = 4.3291 eV
(a) 3P-1D = 1433.0, 1G-1D = 4903.9, 1G-3P = 3470.9 cm^-1
(b) chosen B = 700, C = 2600, xi = 120 cm^-1, C/B = 3.7143
(b) F^2 = 52500, F^4 = 32760 cm^-1, F4/F2 = 0.6240
(b) 3F above 3F: 0.0 cm^-1 = 0.0000 eV
(b) 1D above 3F: 8700.0 cm^-1 = 1.0787 eV
(b) 3P above 3F: 10500.0 cm^-1 = 1.3018 eV
(b) 1G above 3F: 13600.0 cm^-1 = 1.6862 eV
(b) 1S above 3F: 33600.0 cm^-1 = 4.1659 eV
(b) 3P-1D = 1800.0, 1G-1D = 4900.0, 1G-3P = 3100.0 cm^-1
(b) Weyl: shifts lie in [-360, 240] cm^-1, 5 xi = 600 cm^-1
(b) with xi, 3F levels: -243.9 to 178.9 cm^-1, min weight 0.9996
(b) with xi, 1D levels: 8687.7 to 8687.7 cm^-1, min weight 0.9910
(b) with xi, 3P levels: 10376.3 to 10576.1 cm^-1, min weight 0.9915
(b) with xi, 1G levels: 13601.1 to 13601.1 cm^-1, min weight 0.9999
(b) with xi, 1S levels: 33603.7 to 33603.7 cm^-1, min weight 0.9998
rough observed sizes for Ti2+ (not computed): 1D ~8.5, 3P ~11, 1G ~14, 1S ~32, in 10^3 cm^-1
ALL CHECKS PASSED
```
